# Length drift of a silicon cavity near its expansion null: a program that tests the result

```python
"""
Result under test: a cavity whose expansion coefficient is alpha = a*x, with
x = T - T_null, changes its length by dL/L = a*(x1*d + d**2/2) when its
temperature drifts by d from the offset x1.
Symbols: a slope (1/K^2), x1 initial offset (K), d drift (K), L length (m).
Also tested: frequency shift, temperature budgets, curvature of alpha,
temperature gradient, and the shift of the null caused by mirror coatings.
Coating, mirror and curvature parameters are round, rough values.
"""
import numpy as np
import mpmath as mp
from scipy.constants import c as light_speed

mp.mp.dps = 40

slope = 1.7e-8
offset = 10e-3
drift = 1e-3
length = 0.100
wavelength = 1542e-9


def stepped_change(x_start, x_end, alpha, steps=200):
    """Relative length change from a product of small expansion steps."""
    start = mp.mpf(x_start)
    step = (mp.mpf(x_end) - start) / steps
    ratio = mp.mpf(1)
    for k in range(steps):
        ratio *= 1 + alpha(start + (k + mp.mpf(1) / 2) * step) * step
    return ratio - 1


def linear_alpha(x):
    return slope * x


def change_formula(x1, d):
    return slope * (x1 * d + d**2 / 2)


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# Length law for both sides of the null and both drift directions
for x1 in (offset, -offset):
    for d in (drift, -drift):
        stepped = stepped_change(x1, x1 + d, linear_alpha)
        assert close(change_formula(x1, d), stepped, 1e-8)
        assert (stepped > 0) == (x1 * d > 0)
away = change_formula(offset, drift)
toward = change_formula(offset, -drift)
linear = slope * offset * drift

# Resonance frequency at fixed mode number
frequency = light_speed / wavelength
mode_number = 2 * mp.mpf(length) / mp.mpf(wavelength)
shifts = []
for d, change in ((drift, away), (-drift, toward)):
    new_length = length * (1 + stepped_change(offset, offset + d, linear_alpha))
    direct = mode_number * light_speed / 2 * (1 / new_length - 1 / mp.mpf(length))
    shifts.append(-frequency * change)
    assert close(shifts[-1], direct, 1e-8)

# Temperature budgets for a chosen relative lengthening
allowed = 1e-16
budget_offset = -offset + np.sqrt(offset**2 + 2 * allowed / slope)
budget_null = np.sqrt(2 * allowed / slope)
assert close(stepped_change(offset, offset + budget_offset, linear_alpha),
             allowed, 1e-6)
assert close(stepped_change(0, budget_null, linear_alpha), allowed, 1e-6)

# Curvature of alpha: slope assumed to change by its own size over 50 K
slope_scale = 50.0
curvature = slope / slope_scale
curved = stepped_change(offset, offset + drift,
                        lambda x: slope * x + curvature * x**2 / 2)
straight = stepped_change(offset, offset + drift, linear_alpha)
curvature_change = curvature * ((offset + drift)**3 - offset**3) / 6
assert close(curvature_change, curved - straight, 1e-4)

# Linear temperature gradient at fixed mean temperature, for a slender spacer
# (a thick one also deforms at its ends) and without the mirrors' own effect
end_difference = 1e-3
slices = 60
positions = (np.arange(slices) + 0.5) / slices - 0.5
sliced = sum(stepped_change(offset, offset + end_difference * p,
                            linear_alpha, 20) for p in positions) / slices
gradient_change = slope * end_difference**2 / 24
assert close(gradient_change, sliced, 1e-3)

# Coating expansion with in-plane strain held at zero by the silicon
film_alpha = 1e-6
film_young = 100e9
film_poisson = 0.2
n_high, n_low, n_silicon = 2.05, 1.45, 3.48
index_slope = 1e-5
pairs = 20
d_high = wavelength / (4 * n_high)
d_low = wavelength / (4 * n_low)
film_thickness = pairs * (d_high + d_low)
normal_strain = film_alpha * (1 + film_poisson) / (1 - film_poisson)
# Unknowns: two in-plane stresses divided by Young's modulus, normal strain
hooke = np.array([[1, -film_poisson, 0],
                  [-film_poisson, 1, 0],
                  [-film_poisson, -film_poisson, -1]])
hooke_solution = np.linalg.solve(hooke, -film_alpha * np.ones(3))
assert close(normal_strain, hooke_solution[2], 1e-10)
surface_motion = -film_thickness * normal_strain

# Bending of a free, fully coated thin plate by the expansion mismatch.
# The plate is much wider than it is thick; free_radius is not its edge but
# the radius relative to which the motion of its centre is taken.
# A bonded mirror coated only inside the contact bends about half as much.
mirror_thickness = 6e-3
free_radius = 5e-3
film_modulus = film_young / (1 - film_poisson)
silicon_modulus = 180e9
bend = (6 * film_modulus * film_alpha * film_thickness
        / (silicon_modulus * mirror_thickness**2))
# Force and moment balance, depth in units of the mirror thickness
q = film_thickness / mirror_thickness
m = film_modulus / silicon_modulus
film_moments = [m * ((1 + q)**k - 1) / k for k in (1, 2, 3)]
total_moments = [1 / k + film_moments[k - 1] for k in (1, 2, 3)]
balance = np.array([[total_moments[0], total_moments[1]],
                    [total_moments[1], total_moments[2]]])
load = film_alpha * np.array(film_moments[:2])
bend_balance = np.linalg.solve(balance, load)[1] / mirror_thickness
assert close(bend, bend_balance, 0.01)
bending_motion = -bend * free_radius**2 / 2


# Reflection phase of the stack, high index outermost
def reflection(temperature_change):
    """Amplitude reflection; phase grows with propagation distance."""
    stretch = 1 + normal_strain * temperature_change
    high = n_high + index_slope * temperature_change
    low = n_low + index_slope * temperature_change
    layers = [(high, d_high * stretch), (low, d_low * stretch)] * pairs
    indices = [1.0] + [n for n, _ in layers] + [n_silicon]
    r = (indices[-2] - indices[-1]) / (indices[-2] + indices[-1])
    for j in range(len(layers), 0, -1):
        n, thickness = layers[j - 1]
        r = r * np.exp(4j * np.pi * n * thickness / wavelength)
        face = (indices[j - 1] - n) / (indices[j - 1] + n)
        r = (face + r) / (1 + face * r)
    return r


x_high = normal_strain + index_slope / n_high
x_low = normal_strain + index_slope / n_low
phase_length = (wavelength / 4 * (n_high * x_high + n_low * x_low)
                / (n_high**2 - n_low**2))
phase_slope = np.angle(reflection(1.0) / reflection(-1.0)) / 2
assert close(phase_length, phase_slope * wavelength / (4 * np.pi), 1e-3)

# Rough shift of the cavity null relative to bare silicon, with the spacer
# touching bare silicon but the bending of a free, fully coated plate
mirror_total = 2 * (surface_motion + bending_motion + phase_length)
mirror_coefficient = mirror_total / length
null_shift = -mirror_coefficient / slope


def cavity_alpha(x):
    return slope * x + mirror_coefficient


for d in (drift, -drift):
    assert stepped_change(null_shift, null_shift + d, cavity_alpha) > 0
bare_offset_change = change_formula(offset - null_shift, drift)
assert close(bare_offset_change,
             stepped_change(offset, offset + drift, cavity_alpha), 1e-6)

print(f"slope of expansion coefficient: {slope:.2e} 1/K^2")
print(f"offset from null: {offset*1e3:.1f} mK")
print(f"drift: {drift*1e3:.1f} mK")
print(f"cavity length: {length*1e3:.0f} mm")
print(f"wavelength: {wavelength*1e9:.0f} nm")
print(f"optical frequency: {frequency/1e12:.2f} THz")
print(f"expansion coefficient at offset: {slope*offset:.2e} 1/K")
print(f"linear estimate of |dL/L|: {linear:.3e}")
print(f"quadratic term of dL/L: {slope*drift**2/2:.3e}")
print(f"quadratic/linear term: {drift/(2*offset)*100:.1f} %")
print(f"dL/L, drift away from null: {away:.4e}")
print(f"dL/L, drift toward null: {toward:.4e}")
print(f"length change, away: {away*length*1e15:.2f} fm")
print(f"length change, toward: {toward*length*1e15:.2f} fm")
print(f"frequency shift, away: {shifts[0]:.1f} Hz")
print(f"frequency shift, toward: {shifts[1]:.1f} Hz")
print(f"allowed dL/L for budgets: {allowed:.1e}")
print(f"outward drift budget at offset: {budget_offset*1e6:.3f} uK")
print(f"drift budget at null: {budget_null*1e6:.1f} uK")
print(f"assumed scale for slope change: {slope_scale:.0f} K")
print(f"dL/L from curvature of alpha: {curvature_change:.2e}")
print(f"curvature part of away result: {curvature_change/away:.1e}")
print(f"end-to-end temperature difference: {end_difference*1e3:.1f} mK")
print(f"dL/L from gradient: {gradient_change:.2e}")
print(f"gradient part of away result: {gradient_change/away*100:.2f} %")
print(f"coating expansion coefficient: {film_alpha:.1e} 1/K")
print(f"coating Young modulus: {film_young/1e9:.0f} GPa")
print(f"coating Poisson ratio: {film_poisson:.2f}")
print(f"coating indices high, low: {n_high:.2f}, {n_low:.2f}")
print(f"coating index slope: {index_slope:.1e} 1/K")
print(f"number of layer pairs: {pairs}")
print(f"coating thickness: {film_thickness*1e6:.2f} um")
print(f"coating normal strain: {normal_strain:.2e} 1/K")
print(f"silicon biaxial modulus: {silicon_modulus/1e9:.0f} GPa")
print(f"mirror thickness: {mirror_thickness*1e3:.1f} mm")
print(f"radius for bending motion: {free_radius*1e3:.1f} mm")
print(f"mirror curvature change: {bend:.2e} 1/(m K)")
print(f"surface motion per mirror: {surface_motion*1e12:.2f} pm/K")
print(f"bending motion per mirror: {bending_motion*1e12:.2f} pm/K")
print(f"phase length per mirror: {phase_length*1e12:.2f} pm/K")
print(f"sum for two mirrors: {mirror_total*1e12:.2f} pm/K")
print(f"mirror part of coefficient: {mirror_coefficient:.2e} 1/K")
print(f"null shift from bare silicon: {null_shift*1e3:.1f} mK")
print(f"estimated offset if 10 mK above bare null: {(offset-null_shift)*1e3:.1f} mK")
print(f"dL/L then, for upward drift: {bare_offset_change:.2e}")
print("checks complete")
```

Running it gives:

```
slope of expansion coefficient: 1.70e-08 1/K^2
offset from null: 10.0 mK
drift: 1.0 mK
cavity length: 100 mm
wavelength: 1542 nm
optical frequency: 194.42 THz
expansion coefficient at offset: 1.70e-10 1/K
linear estimate of |dL/L|: 1.700e-13
quadratic term of dL/L: 8.500e-15
quadratic/linear term: 5.0 %
dL/L, drift away from null: 1.7850e-13
dL/L, drift toward null: -1.6150e-13
length change, away: 17.85 fm
length change, toward: -16.15 fm
frequency shift, away: -34.7 Hz
frequency shift, toward: 31.4 Hz
allowed dL/L for budgets: 1.0e-16
outward drift budget at offset: 0.588 uK
drift budget at null: 108.5 uK
assumed scale for slope change: 50 K
dL/L from curvature of alpha: 1.88e-17
curvature part of away result: 1.1e-04
end-to-end temperature difference: 1.0 mK
dL/L from gradient: 7.08e-16
gradient part of away result: 0.40 %
coating expansion coefficient: 1.0e-06 1/K
coating Young modulus: 100 GPa
coating Poisson ratio: 0.20
coating indices high, low: 2.05, 1.45
coating index slope: 1.0e-05 1/K
number of layer pairs: 20
coating thickness: 9.08 um
coating normal strain: 1.50e-06 1/K
silicon biaxial modulus: 180 GPa
mirror thickness: 6.0 mm
radius for bending motion: 5.0 mm
mirror curvature change: 1.05e-06 1/(m K)
surface motion per mirror: -13.62 pm/K
bending motion per mirror: -13.13 pm/K
phase length per mirror: 4.64 pm/K
sum for two mirrors: -44.23 pm/K
mirror part of coefficient: -4.42e-10 1/K
null shift from bare silicon: 26.0 mK
estimated offset if 10 mK above bare null: -16.0 mK
dL/L then, for upward drift: -2.64e-13
checks complete
```
